# Static screening of deformation potentials in a many-valley semiconductor: a program that tests the result

```python
"""Static long-wave screening of deformation potentials in a many-valley metal.
Result under test: the screened coupling of valley v is
    g_v = D_v - <D> * qs^2/(q^2 + qs^2),   <D> = sum(N_v D_v)/sum(N_v),
D_v: valley shift per unit strain before free carriers respond (eV),
N_v: dn_v/dmu (spin included), q: wavevector, qs: screening wavevector.
phi is the self-consistent potential energy of an electron.
Part 1: one-band lattice in units of its hopping. Part 2: silicon, eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi

# ---------- Part 1: square lattice whose band has valleys at X and Y ----------
SITES, LATTICE_KT, LATTICE_MU = 120, 0.05, -3.7
lattice_q = 2 * pi / SITES
site = np.arange(SITES)
wave = np.cos(lattice_q * site)


def density_wave(band, odd, even, phi):
    """Amplitude of the density wave from diagonalizing the modulated lattice.
    odd: modulation of x hopping (+) and y hopping (-); even: site energy."""
    tx, ty, c = band
    ky = 2 * pi * (np.arange(SITES // 2) + 0.5) / SITES
    cy = np.cos(ky)[:, None]
    h = np.zeros((len(ky), SITES, SITES))
    near = 2 * cy + tx + odd * np.cos(lattice_q * (site + 0.5))
    for step, hop in ((1, near), (2, 0.5 * c * cy + 0 * near)):
        other = (site + step) % SITES
        h[:, site, other] += hop
        h[:, other, site] += hop
    h[:, site, site] += 2 * (ty - odd * wave) * cy + (phi + even) * wave
    energy, state = np.linalg.eigh(h)
    occupation = expit((LATTICE_MU - energy) / LATTICE_KT)
    density = 4 / SITES * np.einsum('kxn,kn->x', state**2, occupation)
    return 2 * np.mean(density * wave)


def lattice_potential(band, odd, even, interaction):
    """Self-consistent phi = interaction * density wave, per unit strength."""
    strength = 2e-4

    def mismatch(phi):
        return phi - interaction * density_wave(
            band, odd * strength, even * strength, phi)
    start, trial = mismatch(0.0), mismatch(strength)
    slope = (trial - start) / strength
    phi = -start / slope
    assert abs(mismatch(phi) / slope) < 1e-3 * strength
    return phi / strength


def fermi_surface_data(band):
    """Density of states, mean odd coupling, and share of the X valley."""
    tx, ty, c = band
    k = 2 * pi * (np.arange(600) + 0.5) / 600
    cx, cy = np.cos(k)[:, None], np.cos(k)[None, :]
    energy = (4 * cx * cy + 2 * tx * cx + 2 * ty * cy
              + c * np.cos(2 * k)[:, None] * cy)
    f = expit((LATTICE_MU - energy) / LATTICE_KT)
    weight = f * (1 - f) / LATTICE_KT
    coupling = 2 * (cx - cy)
    return (2 * weight.mean(), (weight * coupling).sum() / weight.sum(),
            (weight * (cx < cy)).sum() / weight.sum())


equal_band, unequal_band = (0.3, 0.3, 0.0), (0.15, -0.15, 0.6)
strong, weak = 4 * pi / lattice_q**2, 0.1 / lattice_q**2
phi_equal = lattice_potential(equal_band, 1, 0, strong)
phi_unequal = lattice_potential(unequal_band, 1, 0, strong)
phi_common = lattice_potential(unequal_band, 0, 1, weak)
dos_lat, mean_lat, share_x = fermi_surface_data(unequal_band)
valley_mean = -4 * share_x + 4 * (1 - share_x)
common_formula = -weak * dos_lat / (1 + weak * dos_lat)
assert abs(phi_equal) < 0.03
assert abs(phi_unequal + mean_lat) < 0.03
assert abs(valley_mean - mean_lat) < 0.2   # coupling varies over a pocket
assert abs(phi_common - common_formula) < 0.005
print(f"lattice, equal valleys, couplings -4/+4: phi = {phi_equal:.4f}")
print(f"lattice, unequal valleys: X share of DOS = {share_x:.4f}")
print(f"  phi from diagonalization = {phi_unequal:.4f}")
print(f"  minus Fermi-surface mean = {-mean_lat:.4f}")
print(f"  minus mean with valley-bottom couplings = {-valley_mean:.4f}")
print(f"lattice, common shift, weak interaction: phi = {phi_common:.4f}, "
      f"formula {common_formula:.4f}")

# ---------- Part 2: n-type silicon, rough typical parameters ----------
hb2 = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m0, eV nm^2
e2 = const.e / (4 * pi * const.epsilon_0) * 1e9         # eV nm
temperature, doping_cm3 = 300.0, 1e20
kT = const.k * temperature / const.e
n_total = doping_cm3 * 1e-21                            # nm^-3
m_l, m_t, eps = 0.92, 0.19, 11.7
xi_d, xi_u = 1.0, 9.0                                   # eV
m_d = (m_l * m_t**2) ** (1 / 3)
masses = np.full((3, 3), m_t) + np.eye(3) * (m_l - m_t)  # row: valley pair
coulomb = 4 * pi * e2 / eps
y = np.linspace(0, 8, 401)
prefactor = 4 * (m_d * kT / (2 * pi * hb2))**1.5 * 4 / np.sqrt(pi) * y[1]


def pair_density(mu):
    """Electrons per nm^3 in one pair of valleys; mu from the pair's edge."""
    x = y**2 - np.asarray(mu)[..., None] / kT
    return prefactor * np.sum(y**2 * expit(-x), axis=-1)


def pair_dos(mu):
    """Derivative of pair_density with respect to mu."""
    x = y**2 - np.asarray(mu)[..., None] / kT
    return prefactor * np.sum(y**2 * expit(-x) * expit(x), axis=-1) / kT


def chemical_potential(edges):
    return brentq(lambda m: pair_density(m - edges).sum() - n_total, -1, 2,
                  xtol=1e-14)


def pair_polarization(q_vector, pair, mu):
    """Static response of an ellipsoidal pair, by rescaling to a sphere."""
    q = np.sqrt(m_d * np.sum(q_vector**2 / masses[pair]))
    dk = 0.005
    k = (np.arange(2000) + 0.5) * dk

    def column(p):
        return m_d * kT / (pi * hb2) * np.logaddexp(
            0, (mu - hb2 * p**2 / (2 * m_d)) / kT)
    change = column(k - q / 2) - column(k + q / 2)
    return 4 * np.sum(change / (hb2 * k * q / m_d)) * dk / (2 * pi)


def direct_polarization(q_vector, pair, mu, points=80):
    """The same response as a three-dimensional sum over the ellipsoid."""
    m = masses[pair]
    top = np.sqrt(2 * m * (mu + 25 * kT) / hb2)
    axes = [((np.arange(points) + 0.5) * 2 / points - 1) * t for t in top]
    k = np.meshgrid(*axes, indexing='ij', sparse=True)
    middle = sum(hb2 * (k[i]**2 + q_vector[i]**2 / 4) / (2 * m[i])
                 for i in range(3))
    gap = sum(hb2 * k[i] * q_vector[i] / m[i] for i in range(3))
    drop = expit((mu - middle + gap / 2) / kT) - expit(
        (mu - middle - gap / 2) / kT)
    return 4 * np.sum(drop / gap) * np.prod(2 * top / points) / (2 * pi)**3


def screened(couplings, direction, wavelength, edges, mu):
    """Vertex from the coupled linear equations of the three valley pairs."""
    q = 2 * pi / wavelength
    response = np.array([pair_polarization(q * direction, j, mu - edges[j])
                         for j in range(3)])
    matrix = np.eye(3) + coulomb / q**2 * np.outer(np.ones(3), response)
    return np.linalg.solve(matrix, couplings)


def pair_couplings(strain):
    return xi_d * np.trace(strain) + xi_u * np.diag(strain)


def wave_strain(direction, polarization):
    outer = np.outer(direction, polarization)
    return (outer + outer.T) / 2


def poisson_potential(strain, couplings, wavelength, edges, mu, points=64):
    """First harmonic of phi per unit strain from the nonlinear equation."""
    cosine = np.cos(2 * pi * np.arange(points) / points)
    one = np.eye(points)
    laplace = (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2 * one) / (
        wavelength / points)**2
    phi = np.zeros(points)
    background = pair_density(mu - edges).sum()
    for _ in range(40):
        local = mu - edges[:, None] - strain * np.outer(couplings, cosine) - phi
        residual = laplace @ phi + coulomb * (
            pair_density(local).sum(0) - background)
        change = np.linalg.solve(
            laplace - coulomb * np.diag(pair_dos(local).sum(0)), residual)
        phi = phi - change
        if np.max(np.abs(change)) < 1e-13:
            break
    assert np.max(np.abs(change)) < 1e-10
    return 2 * np.mean(phi * cosine) / strain


flat = np.zeros(3)
mu = chemical_potential(flat)
dos = pair_dos(mu - flat)
qs = np.sqrt(coulomb * dos.sum())
k_f = (3 * pi**2 * n_total / 6) ** (1 / 3)
e_f = hb2 * k_f**2 / (2 * m_d)
qs_cold = np.sqrt(coulomb * 1.5 * n_total / e_f)
q_test = 0.8 * np.array([1, 1, 0]) / np.sqrt(2)
direct = direct_polarization(q_test, 0, mu)
reduced = pair_polarization(q_test, 0, mu)
assert abs(direct / reduced - 1) < 1e-4
assert abs(pair_polarization(q_test / 1000, 0, mu) / dos[0] - 1) < 1e-5

print(f"silicon: T = {temperature:.0f} K, n = {doping_cm3:.1e} cm^-3, "
      f"eps = {eps}")
print(f"m_l = {m_l}, m_t = {m_t}, m_d = {m_d:.4f} (free-electron masses)")
print(f"Xi_d = {xi_d:.1f} eV, Xi_u = {xi_u:.1f} eV")
print(f"kT = {kT:.4f} eV, E_F at 0 K = {e_f:.4f} eV, mu at T = {mu:.4f} eV")
print(f"total dn/dmu at T = {dos.sum():.4f} per eV nm^3")
print(f"screening wavevector at T = {qs:.4f} nm^-1")
print(f"screening length at T = {1/qs:.4f} nm = {10/qs:.3f} angstrom")
print(f"screening length at 0 K = {1/qs_cold:.4f} nm")
print(f"response at q = 0.8 nm^-1 [110], x pair: 3D sum {direct:.5f}, "
      f"rescaled {reduced:.5f} per eV nm^3")

x_axis = np.array([1.0, 0, 0])
diagonal = np.array([1.0, 1, 0]) / np.sqrt(2)
across = np.array([1.0, -1, 0]) / np.sqrt(2)
patterns = (("dilation", np.eye(3) / 3),
            ("LA [100]", wave_strain(x_axis, x_axis)),
            ("TA [110]", wave_strain(diagonal, across)))
weights = dos / dos.sum()
print("perfect screening; x, y, z pairs in eV; mean squares in eV^2")
for name, strain in patterns:
    bare = pair_couplings(strain)
    g = bare - weights @ bare
    print(f"  {name}: bare {np.round(bare, 3) + 0.0}, "
          f"screened {np.round(g, 3) + 0.0}")
    print(f"    mean square bare {weights @ bare**2:.3f}, "
          f"screened {weights @ g**2:.3f}")

la = pair_couplings(patterns[1][1])
print("finite wavelength, LA [100]: screened x and y pairs, common-shift rest")
for wavelength in (50.0, 20.0, pi / k_f):
    g = screened(la, x_axis, wavelength, flat, mu)
    rest = screened(np.ones(3), x_axis, wavelength, flat, mu)[0]
    print(f"  {wavelength:.2f} nm: {g[0]:.3f} eV, {g[1]:.3f} eV, "
          f"{100*rest:.2f} %")

# Built-in splitting: z pair lowest, so the valley weights are unequal.
splitting = 0.10
edges = np.array([splitting, splitting, 0.0])
mu_split = chemical_potential(edges)
dos_split = pair_dos(mu_split - edges)
w = dos_split / dos_split.sum()
tilted = np.array([1.0, 0, 1]) / np.sqrt(2)
tilted_across = np.array([1.0, 0, -1]) / np.sqrt(2)
ta = pair_couplings(wave_strain(tilted, tilted_across))
mean_ta = w @ ta
g_ta = ta - mean_ta
g_long = screened(ta, tilted, 2000.0, edges, mu_split)
assert np.max(np.abs(g_long - g_ta)) < 1e-3
assert abs(w @ g_long**2 - (w @ ta**2 - mean_ta**2)) < 1e-2
example_wave = 20.0
q = 2 * pi / example_wave
qs2_split = coulomb * dos_split.sum()
phi_formula = -mean_ta * qs2_split / (q**2 + qs2_split)
phi_small = poisson_potential(1e-4, ta, example_wave, edges, mu_split)
phi_large = poisson_potential(1e-2, ta, example_wave, edges, mu_split)
assert abs(phi_small / phi_formula - 1) < 2e-3
print(f"valley splitting {splitting:.2f} eV: mu = {mu_split:.4f} eV, "
      f"weights x, y, z = {np.round(w, 4)}")
print(f"  TA [101] bare {np.round(ta, 3) + 0.0} eV, mean {mean_ta:.4f} eV")
print(f"  TA [101] perfectly screened {np.round(g_ta, 3)} eV")
print(f"  phi per strain at {example_wave:.0f} nm: Poisson {phi_small:.4f} eV, "
      f"formula {phi_formula:.4f} eV")
print(f"  phi per strain at 1 % strain: {phi_large:.4f} eV")

# Sizes of neglected effects in the unsplit example. The exchange estimate is
# unscreened; static screening makes it several times smaller at this doping.
mobility, sound = 100.0, 8.0e3                    # cm2/Vs and m/s, rough
m_c = 3 / (1 / m_l + 2 / m_t)
tau = mobility * 1e-4 * m_c * const.m_e / const.e
slow_diffusion = tau * const.e * (n_total / dos.sum()) / (m_l * const.m_e)
lag = sound / (slow_diffusion * q * 1e9)
lag_wave = 2 * pi * slow_diffusion / sound * 1e9


def exchange_energy(n):
    return -0.75 * (3 / pi) ** (1 / 3) * e2 / eps * n ** (4 / 3)


n_valley = n_total / 6
h = 1e-3 * n_valley
curvature = (exchange_energy(n_valley + h) + exchange_energy(n_valley - h)
             - 2 * exchange_energy(n_valley)) / h**2
exchange = -curvature * 1.5 * n_valley / e_f
assert abs(exchange / (e2 * k_f / (2 * pi * eps * e_f)) - 1) < 1e-4
print(f"rough mobility {mobility:.0f} cm2/Vs, sound speed {sound:.0f} m/s")
print(f"scattering time {tau*1e15:.2f} fs, "
      f"broadening hbar/tau = {const.hbar/tau/const.e:.4f} eV")
print(f"slowest valley diffusion = {slow_diffusion*1e4:.3f} cm2/s")
print(f"lag omega/(diffusion q^2) at {example_wave:.0f} nm = {lag:.3f}; "
      f"reaches 1 at {lag_wave:.0f} nm")
print(f"unscreened intravalley exchange parameter at 0 K = {exchange:.3f}, "
      f"valley-odd enhancement = {1/(1-exchange):.3f}")
print(f"coupling variation over a pocket, scale 2 E_F = {2*e_f:.3f} eV, "
      f"{100*2*e_f/xi_u:.2f} % of Xi_u")
print("done: every assertion held")
```

It prints:

```
lattice, equal valleys, couplings -4/+4: phi = 0.0002
lattice, unequal valleys: X share of DOS = 0.6456
  phi from diagonalization = 1.0581
  minus Fermi-surface mean = 1.0599
  minus mean with valley-bottom couplings = 1.1647
lattice, common shift, weak interaction: phi = -0.8693, formula -0.8693
silicon: T = 300 K, n = 1.0e+20 cm^-3, eps = 11.7
m_l = 0.92, m_t = 0.19, m_d = 0.3214 (free-electron masses)
Xi_d = 1.0 eV, Xi_u = 9.0 eV
kT = 0.0259 eV, E_F at 0 K = 0.0740 eV, mu at T = 0.0652 eV
total dn/dmu at T = 1.7779 per eV nm^3
screening wavevector at T = 1.6582 nm^-1
screening length at T = 0.6031 nm = 6.031 angstrom
screening length at 0 K = 0.5649 nm
response at q = 0.8 nm^-1 [110], x pair: 3D sum 0.52103, rescaled 0.52103 per eV nm^3
perfect screening; x, y, z pairs in eV; mean squares in eV^2
  dilation: bare [4. 4. 4.], screened [0. 0. 0.]
    mean square bare 16.000, screened 0.000
  LA [100]: bare [10.  1.  1.], screened [ 6. -3. -3.]
    mean square bare 34.000, screened 18.000
  TA [110]: bare [ 4.5 -4.5  0. ], screened [ 4.5 -4.5  0. ]
    mean square bare 13.500, screened 13.500
finite wavelength, LA [100]: screened x and y pairs, common-shift rest
  50.00 nm: 6.015 eV, -2.985 eV, 0.57 %
  20.00 nm: 6.095 eV, -2.905 eV, 3.54 %
  3.98 nm: 7.842 eV, -1.158 eV, 65.71 %
valley splitting 0.10 eV: mu = 0.1215 eV, weights x, y, z = [0.2217 0.2217 0.5566]
  TA [101] bare [ 4.5  0.  -4.5] eV, mean -1.5069 eV
  TA [101] perfectly screened [ 6.007  1.507 -2.993] eV
  phi per strain at 20 nm: Poisson 1.4463 eV, formula 1.4462 eV
  phi per strain at 1 % strain: 1.5167 eV
rough mobility 100 cm2/Vs, sound speed 8000 m/s
scattering time 14.69 fs, broadening hbar/tau = 0.0448 eV
slowest valley diffusion = 1.579 cm2/s
lag omega/(diffusion q^2) at 20 nm = 0.161; reaches 1 at 124 nm
unscreened intravalley exchange parameter at 0 K = 0.209, valley-odd enhancement = 1.264
coupling variation over a pocket, scale 2 E_F = 0.148 eV, 1.64 % of Xi_u
done: every assertion held
```
